# When an image-force maximum exists in a parabolic depletion potential: test program

```python
"""
Image-force maximum in a parabolic depletion potential.
Result under test: the electron energy (divided by the elementary charge q)
    E(x) = -F0*(x - x^2/(2W)) - k/x   for 0 < x <= W,
    E(x) = -F0*W/2 - k/x              for x > W,
has a local maximum if and only if x0 = sqrt(k/F0) < 2W/(3 sqrt 3).
x: distance from metal; W: depletion width; F0: field at the metal;
k = q/(16 pi eps); x0: position of the maximum in a uniform field;
xi = x0/W; u = x/W; psi = F0*W/2: band bending; N: donor density.
Working units: nm, V, eV, donors per nm^3.
"""
import numpy as np
from scipy import constants as sc
from scipy.integrate import quad, solve_ivp
from scipy.optimize import brentq, minimize_scalar

XI_LIMIT = 2 / (3 * np.sqrt(3))
XI_BULK = np.sqrt(2 / 27)
NW3_LIMIT = 27 / (64 * np.pi)

# Depletion potential from direct integration of the charge density.
step = 1.5 / 30000
grid = np.arange(30001) * step
charge = ((grid[:-1] + step / 2) < 1).astype(float)
field = np.append(np.cumsum(charge[::-1])[::-1] * step, 0.0)
bending = np.append(0.0, np.cumsum((field[:-1] + field[1:]) * step / 2))
grid_u, bending_u = grid[100:], bending[100:]


def turning_points(field_times_width, image_over_width):
    """Sampled local maxima and minima of the energy, in units of W."""
    energy = -field_times_width * bending_u - image_over_width / grid_u
    change = np.diff(energy)
    tops = np.where((change[:-1] > 0) & (change[1:] < 0))[0] + 1
    wells = np.where((change[:-1] < 0) & (change[1:] > 0))[0] + 1
    return grid_u[tops], grid_u[wells]


def bisect_switch(condition, low, high):
    """Boundary between condition(low) and a different condition(high)."""
    start = condition(low)
    assert start != condition(high)
    for _ in range(45):
        middle = (low + high) / 2
        if condition(middle) == start:
            low = middle
        else:
            high = middle
    return (low + high) / 2


def root_max(xi):
    theta = np.arccos(1 - 13.5 * xi**2)
    return 1 / 3 + 2 / 3 * np.cos((theta - 2 * np.pi) / 3)


def root_min(xi):
    return 1 / 3 + 2 / 3 * np.cos(np.arccos(1 - 13.5 * xi**2) / 3)


def numeric_top(xi):
    """Position and lowering (units W and F0*W) by direct optimization."""
    res = minimize_scalar(lambda u: u - u**2 / 2 + xi**2 / u,
                          bounds=(1e-6, 2 / 3), method="bounded",
                          options={"xatol": 1e-12})
    return res.x, res.fun


# Existence limit, number and order of stationary points.
xi_found = bisect_switch(lambda s: len(turning_points(1, s**2)[0]) > 0,
                         0.2, 0.6)
assert abs(xi_found - XI_LIMIT) < 1e-6
for xi in (0.05, 0.2, 0.3, 0.38):
    tops, wells = turning_points(1, xi**2)
    assert len(tops) == len(wells) == 1
    assert abs(tops[0] - root_max(xi)) < 2 * step
    assert abs(wells[0] - root_min(xi)) < 2 * step
    assert tops[0] < 2 / 3 < wells[0] < 1
    u_num, low_num = numeric_top(xi)
    u_top = root_max(xi)
    assert abs(u_num - u_top) < 1e-6
    assert abs(low_num - (2 * u_top - 1.5 * u_top**2)) < 1e-10
for xi in (0.39, 0.5, 0.8):
    tops, wells = turning_points(1, xi**2)
    assert len(tops) == len(wells) == 0

# Small-xi correction and the stricter limit for a top above the bulk edge.
small = 1e-3
slope_coefficient = (numeric_top(small)[1] - 2 * small) / small**2
assert abs(slope_coefficient + 0.5) < 1e-3
xi_bulk_found = bisect_switch(lambda s: numeric_top(s)[1] < 0.5, 0.1, 0.36)
assert abs(xi_bulk_found - XI_BULK) < 1e-6

# Image force from the induced surface charge, then energy from work.


def image_force(x):
    """Force in units q^2/(4 pi eps), summed over the metal surface."""
    return quad(lambda r: x / (2 * np.pi * (r * r + x * x)**1.5)
                * x / (r * r + x * x)**1.5 * 2 * np.pi * r, 0, np.inf)[0]


assert abs(image_force(1.7) - 1 / (4 * 1.7**2)) < 1e-7
work = quad(image_force, 1.7, np.inf, epsabs=1e-7, epsrel=1e-6)[0]
assert abs(work - 1 / (4 * 1.7)) < 1e-5

# Rough typical inputs for nickel silicide on n-type silicon.
barrier, donors_cm, eps_r, temp = 0.65, 1e17, 11.7, 300.0
nc_300_cm, breakdown = 2.8e19, 0.6       # cm^-3, MV/cm (rough)
mass_light, mass_heavy = 0.19, 0.92      # silicon, free-electron masses
donors = donors_cm * 1e-21


def charge_factor(eps_rel):
    return sc.e / (sc.epsilon_0 * eps_rel) * 1e9   # q/eps in V nm


q_eps = charge_factor(eps_r)
k_image = q_eps / (16 * np.pi)


def thermal(t):
    return sc.k * t / sc.e


def band_bending(t):
    nc = nc_300_cm * (t / 300)**1.5
    return barrier - thermal(t) * np.log(nc / donors_cm)


def contact(psi):
    width = np.sqrt(2 * psi / (q_eps * donors))
    f0 = q_eps * donors * width
    return width, f0, np.sqrt(k_image / f0)


def lowering(psi):
    width, f0, x0 = contact(psi)
    u = root_max(x0 / width)
    return f0 * width * (2 * u - 1.5 * u**2)


# Doping form of the limit, for two different permittivities.
for eps_test in (eps_r, 5.0):
    qe = charge_factor(eps_test)

    def has_top(psi):
        width = np.sqrt(2 * psi / (qe * donors))
        return len(turning_points(2 * psi, qe / (16 * np.pi * width))[0]) > 0

    psi_switch = bisect_switch(has_top, 1e-3, 0.1)
    width_switch = np.sqrt(2 * psi_switch / (qe * donors))
    assert abs(donors * width_switch**3 / NW3_LIMIT - 1) < 1e-4
    psi_formula = qe * donors**(1 / 3) / 2 * NW3_LIMIT**(2 / 3)
    assert abs(psi_switch / psi_formula - 1) < 1e-4

psi_crit = q_eps * donors**(1 / 3) / 2 * NW3_LIMIT**(2 / 3)
width_crit = contact(psi_crit)[0]
kt = thermal(temp)
debye = np.sqrt(kt / (q_eps * donors))
assert psi_crit < kt and width_crit < debye

psi0 = band_bending(temp)
W, F0, x0 = contact(psi0)
xi0 = x0 / W
xm = W * root_max(xi0)
low_true, low_uniform = lowering(psi0), 2 * F0 * x0

# Free-electron tail: integrate the nonlinear Poisson equation from the bulk.
y_surface = psi0 / kt


def reached(t, y):
    return y[0] - y_surface


reached.terminal = True
sol = solve_ivp(lambda t, y: [y[1], 1 - np.exp(-y[0])], (0, 60),
                [1e-6, 1e-6], events=reached, rtol=1e-9, atol=1e-12)
assert len(sol.t_events[0]) == 1
tail_ratio = sol.y_events[0][0][1] / np.sqrt(2 * y_surface)
tail_formula = np.sqrt(1 - (1 - np.exp(-y_surface)) / y_surface)
assert abs(tail_ratio - tail_formula) < 1e-5
tail_shift = low_uniform * (np.sqrt(tail_ratio) - 1)

# Random donors deeper than xm: rms normal field at the metal surface.
coulomb = q_eps / (4 * np.pi)


def plane_variance(depth):
    return quad(lambda r: 2 * np.pi * r
                * (2 * coulomb * depth / (r * r + depth**2)**1.5)**2,
                0, np.inf)[0]


assert abs(plane_variance(3.0) / (2 * np.pi * coulomb**2 / 9) - 1) < 1e-6
field_rms = np.sqrt(2 * np.pi * coulomb**2 * donors * (1 / xm - 1 / W))
donor_shift = low_uniform * field_rms / (2 * F0)

# Tunnelling near the top: uniform semiclassical transmission.
hbar2_me = sc.hbar**2 / (sc.m_e * sc.e) * 1e18    # eV nm^2
nodes, weights = np.polynomial.legendre.leggauss(80)


def barrier_action(energy, level, left, top, right, mass):
    """Twice the decay integral between the two turning points."""
    a = brentq(lambda x: energy(x) - level, left, top, xtol=1e-13)
    b = brentq(lambda x: energy(x) - level, top, right, xtol=1e-13)
    angle = (nodes + 1) * np.pi / 4
    x = a + (b - a) * np.sin(angle)**2
    decay = np.sqrt(2 * mass / hbar2_me * np.maximum(energy(x) - level, 0))
    return 2 * np.sum(weights * decay * (b - a) * np.sin(2 * angle)) * np.pi / 4


test_action = barrier_action(lambda x: -0.01 * x**2, -0.05, -9, 0, 9, 0.3)
test_quantum = np.sqrt(hbar2_me / 0.3 * 0.02)
assert abs(test_action / (2 * np.pi * 0.05 / test_quantum) - 1) < 1e-5


def contact_energy(x):
    return -F0 * (x - x**2 / (2 * W)) - k_image / x


def tunnel_shift(mass):
    """Semiclassical extra lowering, eV: tunnelling and reflection near the top.

    Reflection in the steep image well and at the metal is left out, so this
    is not the net shift, whose sign can differ.
    """
    curvature = 2 * k_image / xm**3 - F0 / W
    quantum = np.sqrt(hbar2_me / mass * curvature)
    top = contact_energy(xm)
    depth = 0.15 * (nodes + 1)
    action = np.array([barrier_action(contact_energy, top - d, 1e-3, xm, W,
                                      mass) for d in depth])
    below = np.sum(0.15 * weights * np.exp(depth / kt) / (1 + np.exp(action)))
    above = quad(lambda e: np.exp(-e / kt)
                 / (1 + np.exp(-2 * np.pi * e / quantum)), 0, 25 * kt)[0]
    return kt * np.log((below + above) / kt)


shift_light, shift_heavy = tunnel_shift(mass_light), tunnel_shift(mass_heavy)

# Neutral edge treated as a second conductor: sum over its extra images.
n = np.arange(1, 200001)
um = xm / W
edge_shift = k_image / W * np.sum(-2 * um**2 / (n * (n**2 - um**2)))
degeneracy_shift = kt * donors_cm / (nc_300_cm * np.sqrt(8))
psi_400 = band_bending(400.0)

print(f"limit of x0/W, found by bisection: {xi_found:.6f}")
print(f"limit of x0/W, 2/(3 sqrt 3): {XI_LIMIT:.6f}")
print(f"limit of x0/W for top above bulk, found: {xi_bulk_found:.6f}")
print(f"same limit, sqrt(2/27): {XI_BULK:.6f}")
print(f"limit of N W^3, 27/(64 pi): {NW3_LIMIT:.4f}")
print(f"small-xi coefficient of xi^2, numerical: {slope_coefficient:.4f}")
print("-- nickel silicide on n-silicon, rough inputs --")
print(f"barrier: {barrier:.2f} eV")
print(f"donor density: {donors_cm:.1e} cm^-3")
print(f"relative permittivity: {eps_r:.1f}")
print(f"temperature: {temp:.0f} K")
print(f"band density of states: {nc_300_cm:.1e} cm^-3")
print(f"thermal voltage: {kt*1e3:.2f} mV")
print(f"bulk band edge above Fermi level: {barrier-psi0:.4f} eV")
print(f"band bending psi: {psi0:.4f} V")
print(f"depletion width W: {W:.2f} nm")
print(f"field at metal F0: {F0*10:.4f} MV/cm")
print(f"image constant k: {k_image:.5f} V nm")
print(f"uniform-field position x0: {x0:.4f} nm")
print(f"largest allowed x0: {XI_LIMIT*W:.2f} nm")
print(f"x0/W: {xi0:.5f}")
print(f"true maximum position: {xm:.4f} nm")
print(f"outer minimum position: {W*root_min(xi0):.3f} nm")
print(f"uniform-field lowering: {low_uniform*1e3:.3f} meV")
print(f"true lowering: {low_true*1e3:.3f} meV")
print(f"parabolic correction: {(low_true-low_uniform)*1e3:.3f} meV")
print(f"N W^3: {donors*W**3:.2f}")
print("-- smaller band bending, same doping --")
for psi in (0.100, 0.012, 0.008):
    w, f, p = contact(psi)
    text = f"psi {psi*1e3:.0f} mV: W {w:.2f} nm, x0/W {p/w:.4f}, "
    if p / w < XI_LIMIT:
        text += f"xm {w*root_max(p/w):.2f} nm, low {lowering(psi)*1e3:.2f} meV"
    else:
        text += "no maximum"
    print(text)
print(f"critical band bending: {psi_crit*1e3:.2f} mV")
print(f"critical width: {width_crit:.2f} nm")
print(f"Debye length: {debye:.2f} nm")
print(f"forward bias at the limit: {psi0-psi_crit:.4f} V")
print("-- neglected effects at the full band bending --")
print(f"free-electron tail, field ratio: {tail_ratio:.4f}")
print(f"free-electron tail, lowering change: {tail_shift*1e3:.2f} meV")
print(f"random donors, rms field: {field_rms*10:.4f} MV/cm")
print(f"random donors, lowering spread: {donor_shift*1e3:.1f} meV")
print(f"tunnelling, mass {mass_light}: {shift_light*1e3:.2f} meV")
print(f"tunnelling, mass {mass_heavy}: {shift_heavy*1e3:.2f} meV")
print(f"conducting neutral edge: {edge_shift*1e3:.1e} meV")
print(f"degeneracy, Fermi-level shift: {degeneracy_shift*1e3:.3f} meV")
print(f"band bending at 400 K: {psi_400:.4f} V")
print(f"true lowering at 400 K: {lowering(psi_400)*1e3:.2f} meV")
print(f"rough breakdown field: {breakdown:.1f} MV/cm")
print(f"F0 over breakdown field: {F0*10/breakdown:.2f}")
print("done: every assertion held")
```

Output:

```
limit of x0/W, found by bisection: 0.384900
limit of x0/W, 2/(3 sqrt 3): 0.384900
limit of x0/W for top above bulk, found: 0.272166
same limit, sqrt(2/27): 0.272166
limit of N W^3, 27/(64 pi): 0.1343
small-xi coefficient of xi^2, numerical: -0.5003
-- nickel silicide on n-silicon, rough inputs --
barrier: 0.65 eV
donor density: 1.0e+17 cm^-3
relative permittivity: 11.7
temperature: 300 K
band density of states: 2.8e+19 cm^-3
thermal voltage: 25.85 mV
bulk band edge above Fermi level: 0.1457 eV
band bending psi: 0.5043 V
depletion width W: 80.76 nm
field at metal F0: 0.1249 MV/cm
image constant k: 0.03077 V nm
uniform-field position x0: 1.5695 nm
largest allowed x0: 31.08 nm
x0/W: 0.01944
true maximum position: 1.5852 nm
outer minimum position: 80.727 nm
uniform-field lowering: 39.207 meV
true lowering: 39.015 meV
parabolic correction: -0.192 meV
N W^3: 52.67
-- smaller band bending, same doping --
psi 100 mV: W 35.96 nm, x0/W 0.0654, xm 2.44 nm, low 25.72 meV
psi 12 mV: W 12.46 nm, x0/W 0.3208, xm 5.26 nm, low 13.84 meV
psi 8 mV: W 10.17 nm, x0/W 0.4348, no maximum
critical band bending: 9.41 mV
critical width: 11.03 nm
Debye length: 12.93 nm
forward bias at the limit: 0.4949 V
-- neglected effects at the full band bending --
free-electron tail, field ratio: 0.9740
free-electron tail, lowering change: -0.51 meV
random donors, rms field: 0.0243 MV/cm
random donors, lowering spread: 3.8 meV
tunnelling, mass 0.19: 7.26 meV
tunnelling, mass 0.92: 1.64 meV
conducting neutral edge: -3.5e-04 meV
degeneracy, Fermi-level shift: 0.033 meV
band bending at 400 K: 0.4409 V
true lowering at 400 K: 37.71 meV
rough breakdown field: 0.6 MV/cm
F0 over breakdown field: 0.21
done: every assertion held
```
